# Why silicon's low-energy stacking fault lies on the glide plane: verification in Python

```python
# RESULT UNDER TEST: in a diamond-cubic crystal cut on (111), a glide cut crosses three
# bonds per surface cell and a shuffle cut one, but only the glide cut has a non-lattice
# slip (a/6<112>, one sense) that makes every atom tetrahedral again, at low energy.
# Symbols: d bond length (length unit inside the program), a = 4d/sqrt(3) cubic constant,
# eps bond energy (energy unit of the classical model), S area of the surface cell.
# Slips are fractions of the two surface lattice vectors; (1/3,1/3) is a/6<112>.
# Classical model: Stillinger-Weber form. Electronic model: sp3 nearest-neighbour
# tight binding with hoppings eta*hbar^2/(m d^2).
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize

BOND_NM, EPS_EV, TEMP = 0.235, 2.2, 1000.0
LATT = np.sqrt(8 / 3)
CELL = LATT * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
IMAGES = np.array([[i, j] for i in (-1, 0, 1) for j in (-1, 0, 1)])
A_NM = 4 * BOND_NM / np.sqrt(3)
AREA = abs(np.linalg.det(CELL)) * BOND_NM**2
TO_J = EPS_EV / AREA * sc.e * 1e18          # eps per cell -> J/m^2

# pair constants from: minimum at R0 with depth 1
R0, CUT, LAM, GAM = 2 ** (1 / 6), 1.8, 21.0, 1.2
B = 1 / (R0**-4 + 4 * R0**-5 * (R0 - CUT) ** 2)
A = -1 / ((B * R0**-4 - 1) * np.exp(1 / (R0 - CUT)))


def pair(x):
    return A * (B * x**-4 - 1) * np.exp(1 / np.minimum(x - CUT, -1e-3))


def vectors(lat, z):
    """Vectors from every atom to all others and their images."""
    n = len(z)
    df = lat[None] - lat[:, None]
    df = df - np.round(df)
    v = np.empty((n, n, 9, 3))
    v[..., :2] = (df[:, :, None] + IMAGES) @ CELL
    v[..., 2] = (z[None] - z[:, None])[:, :, None]
    v = v.reshape(n, 9 * n, 3)
    r = np.sqrt((v * v).sum(-1))
    r[r < 1e-9] = 99.0
    return v, r


def energy(lat, z):
    v, r = vectors(lat, z)
    x = r * R0
    g = np.exp(GAM / np.minimum(x - CUT, -1e-3))
    u = v / r[..., None]
    gu = g[..., None] * u
    q = np.matmul(gu.transpose(0, 2, 1), u)
    p = gu.sum(1)
    triple = (q**2).sum() + 2 / 3 * (p**2).sum() + (g.sum(1) ** 2).sum() / 9
    triple -= 16 / 9 * (g**2).sum()
    return 0.5 * pair(x).sum() + 0.5 * LAM * triple


def slab(nb):
    k = np.arange(nb)
    lat = np.repeat(np.column_stack([k, k + 1]).reshape(-1, 1) / 3, 2, axis=1)
    z = np.column_stack([4 * k / 3, 4 * k / 3 + 1 / 3]).ravel()
    return lat, z


def first_upper(cut, nb):
    return 2 * (nb // 2) + (cut == "glide")


def slipped(cut, t, h, nb):
    lat, z = slab(nb)
    f = first_upper(cut, nb)
    lat[f:] += t
    z[f:] += h
    return lat, z


HEIGHTS = {"shuffle": 0.04 * np.arange(-16, 24), "glide": 0.04 * np.arange(-5, 24)}


def height_scan(cut, t, nb):
    return np.array([energy(*slipped(cut, t, h, nb)) for h in HEIGHTS[cut]])


def relaxed(cut, t, nb=6, sideways=False):
    """Slip energy (eps per cell), all layers free along the normal."""
    t = np.array(t, float)
    h = HEIGHTS[cut][np.argmin(height_scan(cut, t, nb))]
    lat, z = slipped(cut, t, h, nb)
    e0 = energy(*slab(nb))
    res = minimize(lambda y: energy(lat, y), z, method="BFGS", options={"gtol": 1e-5})
    if not sideways:
        return res.fun - e0
    f = first_upper(cut, nb)

    def free(y):
        moved = lat.copy()
        moved[f - 1:f + 1] += y[:4].reshape(2, 2)
        return energy(moved, y[4:])
    start = np.concatenate([[0.01, 0.01, -0.01, -0.01], res.x])
    out = minimize(free, start, method="BFGS", options={"gtol": 1e-5})
    return min(out.fun, res.fun) - e0


# --- the potential against explicit sums over pairs and triples
rng = np.random.default_rng(1)
lat, z = slab(4)
z = z + 0.05 * rng.standard_normal(len(z))
v, r = vectors(lat, z)
explicit = 0.0
for i in range(len(z)):
    near = [m for m in range(r.shape[1]) if r[i, m] * R0 < CUT]
    for m in near:
        explicit += 0.5 * pair(r[i, m] * R0)
        for n in near:
            if n > m:
                c = v[i, m] @ v[i, n] / (r[i, m] * r[i, n])
                w = GAM / (r[i, m] * R0 - CUT) + GAM / (r[i, n] * R0 - CUT)
                explicit += LAM * np.exp(w) * (c + 1 / 3) ** 2
assert abs(explicit - energy(lat, z)) < 1e-8

# --- bonds crossed and cost of separation
perfect = energy(*slab(6))
crossed, separation = {}, {}
for cut in ("shuffle", "glide"):
    lat, z = slab(6)
    f = first_upper(cut, 6)
    _, r = vectors(lat, z)
    crossed[cut] = int((r[:f, 9 * f:] < 1.1).sum())
    separation[cut] = energy(*slipped(cut, np.zeros(2), 3.0, 6)) - perfect
    assert abs(separation[cut] - crossed[cut]) < 1e-8
assert crossed == {"shuffle": 1, "glide": 3}


# --- search for slips and openings that leave border atoms tetrahedral
def tetrahedral(cut, t, h):
    lat, z = slipped(cut, t, h, 4)
    v, r = vectors(lat, z)
    f = first_upper(cut, 4)
    for i in (f - 1, f):
        order = np.argsort(r[i])
        w = v[i, order[:4]]
        if r[i, order[4]] < 1.3:
            return False
        if np.abs(w @ w.T - (4 / 3 * np.eye(4) - 1 / 3)).max() > 1e-6:
            return False
    return True


MESH = 12
found = {}
for cut, lowest in (("shuffle", -8), ("glide", -3)):
    found[cut] = [(i, j, n) for i in range(MESH) for j in range(MESH)
                  for n in range(lowest, 9)
                  if tetrahedral(cut, np.array([i, j]) / MESH, n / 12)]
assert found["shuffle"] == [(0, 0, 0)]
assert found["glide"] == [(0, 0, 0), (4, 4, 0)]

third = np.array([1, 1]) / 3
f = first_upper("shuffle", 6)
_, r = vectors(*slipped("shuffle", third, 0.0, 6))
stretch = r[f, :9 * f].min()
assert abs(stretch - np.sqrt(17) / 3) < 1e-10
_, r = vectors(*slipped("shuffle", third, -2 / 3, 6))
closed_neighbours = int((r[f] < 1.01).sum())
assert closed_neighbours == 6
f = first_upper("glide", 6)
_, r = vectors(*slipped("glide", -third, 0.0, 6))
head_on = r[f, :9 * f].min()
assert abs(head_on - 1 / 3) < 1e-10


def pairs_at(lat, z, dist):
    return int((np.abs(vectors(lat, z)[1] - dist) < 1e-6).sum()) // 2


fault = slipped("glide", third, 0.0, 6)
new_pairs = pairs_at(*fault, 5 / 3)
assert pairs_at(*slab(6), 5 / 3) == 0 and new_pairs == 2
assert pairs_at(*fault, LATT) == pairs_at(*slab(6), LATT)

# --- whole slip-energy surfaces, best rigid opening at each slip
# A mesh minimum is a point below its eight neighbours. The mesh is coarse: the glide
# entries (8/12,2/12) and (2/12,8/12) are saddles halfway along a good slip, not minima,
# and a shallow dip can be missed.
minima = {}
for cut in ("shuffle", "glide"):
    surf = np.zeros((MESH, MESH))
    for i in range(MESH):
        for j in range(MESH):
            e = height_scan(cut, np.array([i, j]) / MESH, 4)
            m = int(np.clip(np.argmin(e), 1, len(e) - 2))
            bend = e[m - 1] - 2 * e[m] + e[m + 1]
            dip = (e[m + 1] - e[m - 1]) ** 2 / (8 * bend) if bend > 0 else 0.0
            surf[i, j] = min(e[m] - dip, e.min())
    surf -= surf[0, 0]
    is_min = np.ones_like(surf, bool)
    for s in [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1) if (i, j) != (0, 0)]:
        is_min &= surf < np.roll(surf, s, axis=(0, 1)) - 1e-6
    minima[cut] = sorted((surf[i, j], int(i), int(j))
                         for i, j in np.argwhere(is_min) if (i, j) != (0, 0))
assert minima["glide"][0][1:] == (4, 4) and abs(minima["glide"][0][0]) < 1e-6
assert all(m[0] > 0.2 for m in minima["shuffle"])

# --- relaxed energies of the candidate faults and along the two slip paths
e_glide = relaxed("glide", third)
e_wrong = relaxed("glide", -third)
e_shuf = {s: relaxed("shuffle", s * third) for s in (1, -1)}
e_thick = relaxed("shuffle", third, nb=8)
assert abs(e_glide) < 1e-6 and e_wrong > 0.5 and min(e_shuf.values()) > 0.2
assert abs(e_thick - e_shuf[1]) < 0.02
fractions = (0.3, 0.4, 0.5, 0.6, 0.7)
top = {}
for cut, full in (("glide", third), ("shuffle", np.array([1.0, 0.0]))):
    top[cut] = max((relaxed(cut, x * full), x) for x in fractions)
assert top["glide"][0] > top["shuffle"][0]
# Border atoms free sideways can leave the imposed slip, so these are not path heights.
# With the relative slip of the border planes held, the halfway glide value stays at
# 3.14 J/m^2, above the shuffle value.
side = {"glide": relaxed("glide", top["glide"][1] * third, sideways=True),
        "shuffle": relaxed("shuffle", [top["shuffle"][1], 0], sideways=True)}
side_fault = {s: relaxed("shuffle", s * third, sideways=True) for s in (1, -1)}

# --- electronic energy of the glide fault
UNIT = sc.hbar**2 / (sc.m_e * (BOND_NM * 1e-9) ** 2) / sc.e
ETA = np.array([-1.4, 1.8, 3.2, -0.8])      # ss sigma, sp sigma, pp sigma, pp pi
VSS, VSP, VPS, VPP = ETA * UNIT
E_S, E_P = -7.0, 0.0


def hop(u):
    t = np.empty((4, 4))
    t[0, 0] = VSS
    t[0, 1:] = VSP * u
    t[1:, 0] = -VSP * u
    t[1:, 1:] = (VPS - VPP) * np.outer(u, u) + VPP * np.eye(3)
    return t


def bands(nb, mesh, faulted):
    """Levels of a periodic stack of nb double layers with one fault or none."""
    lat, z = slipped("glide", third * faulted, 0.0, nb)
    clat = np.full(2, (nb + faulted) / 3)
    n = len(z)
    axes = np.zeros((3, 3))
    axes[:2, :2] = CELL
    axes[2] = [*(clat @ CELL), 4 * nb / 3]
    grid = [(np.arange(m) + 0.5) / m for m in (mesh, mesh, 2)]
    frac = np.array(np.meshgrid(*grid, indexing="ij")).reshape(3, -1).T
    kpts = 2 * np.pi * frac @ np.linalg.inv(axes).T
    ham = np.zeros((len(kpts), 4 * n, 4 * n), complex)
    count = np.zeros(n, int)
    for i in range(n):
        ham[:, range(4 * i, 4 * i + 4), range(4 * i, 4 * i + 4)] = [E_S, E_P, E_P, E_P]
        for j in range(n):
            for c in (-1, 0, 1):
                dz = z[j] - z[i] + c * 4 * nb / 3
                if abs(dz) > 1.1:
                    continue
                df = lat[j] - lat[i] + c * clat
                df = df - np.round(df)
                for im in IMAGES:
                    u = np.array([*((df + im) @ CELL), dz])
                    if 0.9 < np.linalg.norm(u) < 1.1:
                        count[i] += 1
                        phase = np.exp(1j * kpts @ u)[:, None, None]
                        ham[:, 4 * i:4 * i + 4, 4 * j:4 * j + 4] += phase * hop(u)
    assert (count == 4).all()
    return np.linalg.eigvalsh(ham)


def fault_band_energy(nb, mesh):
    ideal, broken = bands(nb, mesh, 0), bands(nb, mesh, 1)
    occ = 4 * nb                            # four electrons per atom, two per level
    gap = min(e[:, occ].min() - e[:, occ - 1].max() for e in (ideal, broken))
    assert gap > 0
    diff = 2 * (broken[:, :occ].sum(1).mean() - ideal[:, :occ].sum(1).mean())
    return diff, gap, ideal, broken


e_tb, gap, ideal, broken = fault_band_energy(6, 12)
e_tb_coarse = fault_band_energy(6, 8)[0]
e_tb_long = fault_band_energy(9, 12)[0]
assert abs(e_tb) < 0.05 * EPS_EV
moment = {n: (broken**n).sum(1).mean() - (ideal**n).sum(1).mean() for n in range(1, 7)}
scale = {n: (np.abs(ideal) ** n).sum(1).mean() for n in range(1, 7)}
low_moments = max(abs(moment[n]) / scale[n] for n in range(1, 6))
assert low_moments < 1e-10

# six-ring traces, chair and boat, from bond directions alone
up = np.array([0, 0, 1.0])
foot = [np.array([np.sqrt(8) / 3 * np.cos(p), np.sqrt(8) / 3 * np.sin(p), 1 / 3])
        for p in (0, 2 * np.pi / 3)]
turned = [w * np.array([-1, -1, 1]) for w in foot]
chair = [up, foot[0], -foot[1], -up, -foot[0], foot[1]]
boat = [up, foot[0], -foot[1], -up, -turned[1], turned[0]]
trace = {}
for name, ring in (("chair", chair), ("boat", boat)):
    assert np.abs(sum(ring)).max() < 1e-12
    trace[name] = np.trace(np.linalg.multi_dot([hop(u) for u in ring]))
ring_change = 72 * (trace["boat"] - trace["chair"])
assert abs(ring_change) > 1e-3
assert abs(moment[6] - ring_change) < 1e-6 * abs(ring_change) + 1e-10 * scale[6]

# --- thermal stretching of a bond
s = 1e-4
stiff = (pair(R0 + s) - 2 * pair(R0) + pair(R0 - s)) / s**2 * R0**2
stiff *= EPS_EV / BOND_NM**2
k_t = sc.k * TEMP / sc.e
rms = np.sqrt(k_t / stiff)
assert rms / BOND_NM < 0.2 * (stretch - 1)

tb_j = sc.e * 1e18 / AREA
print(f"bond length d = {BOND_NM:.3f} nm, bond energy = {EPS_EV:.2f} eV")
print(f"cubic constant a = {A_NM:.4f} nm, surface cell S = {AREA:.4f} nm^2")
print(f"slip length a/6<112> = {A_NM / np.sqrt(6):.4f} nm")
print(f"gap: shuffle {BOND_NM:.4f} nm, glide {BOND_NM / 3:.4f} nm")
for cut in ("shuffle", "glide"):
    print(f"{cut}: bonds crossed per cell {crossed[cut]}, per area "
          f"{crossed[cut] / AREA:.2f} nm^-2")
    print(f"{cut}: separation energy {separation[cut] * TO_J:.3f} J/m^2")
    print(f"{cut}: tetrahedral slips on 12x12 mesh (i,j,opening): {found[cut]}")
print(f"shuffle hollow: cross distance {stretch * BOND_NM:.4f} nm = {stretch:.4f} d")
print(f"shuffle hollow closed to gap d/3: neighbours at d = {closed_neighbours}")
print(f"glide, wrong sense, unopened: distance {head_on * BOND_NM:.4f} nm")
print(f"glide fault: new pairs per cell {new_pairs} at {5 / 3 * BOND_NM:.4f} nm")
print(f"second-neighbour distance {LATT * BOND_NM:.4f} nm")
print(f"range of classical model {CUT / R0 * BOND_NM:.4f} nm")
for cut in ("shuffle", "glide"):
    print(f"{cut}: non-lattice mesh minima of rigid-half surface (can be saddles): {len(minima[cut])}")
    for e, i, j in minima[cut][:3]:
        print(f"   slip ({i}/12,{j}/12): {e * TO_J + 0.0:.3f} J/m^2")
print("Classical energies, layers relaxed along the normal:")
print(f"glide a/6<112>, right sense: {abs(e_glide) * TO_J:.4f} J/m^2")
print(f"glide a/6<112>, wrong sense: {e_wrong * TO_J:.3f} J/m^2")
for s in (1, -1):
    print(f"shuffle slip {s:+d}*(1/3,1/3): {e_shuf[s] * TO_J:.3f} J/m^2; border atoms "
          f"free sideways: {abs(side_fault[s]) * TO_J:.3f} J/m^2")
print(f"shift of shuffle +1 value, 6 to 8 double layers: "
      f"{(e_thick - e_shuf[1]) * TO_J:.1e} J/m^2")
for cut, name in (("glide", "a/6<112>"), ("shuffle", "a/2<110>")):
    print(f"{cut} path {name}: highest sampled {top[cut][0] * TO_J:.3f} J/m^2 at "
          f"fraction {top[cut][1]:.1f}; border atoms free to leave the slip: {side[cut] * TO_J:.3f} J/m^2")
print(f"hbar^2/(m d^2) = {UNIT:.4f} eV; E_p - E_s = {E_P - E_S:.1f} eV")
print(f"hoppings ss, sp, pp sigma, pp pi = {VSS:.3f}, {VSP:.3f}, {VPS:.3f}, {VPP:.3f} eV")
print(f"smallest gap on mesh = {gap:.3f} eV")
print(f"largest relative change of moments 1 to 5 = {low_moments:.1e}")
print(f"ring traces: chair {trace['chair']:.2f}, boat {trace['boat']:.2f} eV^6")
print(f"change of sixth moment: bands {moment[6]:.3f}, rings {ring_change:.3f} eV^6")
print(f"electronic glide-fault energy = {e_tb * 1e3:.2f} meV per cell "
      f"= {e_tb * tb_j * 1e3:.2f} mJ/m^2")
print(f"shift, k mesh 8 to 12: {(e_tb - e_tb_coarse) * 1e3:.3f} meV per cell")
print(f"shift, fault spacing 6 to 9: {(e_tb_long - e_tb) * 1e3:.3f} meV per cell")
print(f"kT at {TEMP:.0f} K = {k_t:.4f} eV; bond stiffness = {stiff:.0f} eV/nm^2")
print(f"thermal rms bond stretch = {rms:.4f} nm = {100 * rms / BOND_NM:.1f} % of d")
print("OK")
```

It prints:

```
bond length d = 0.235 nm, bond energy = 2.20 eV
cubic constant a = 0.5427 nm, surface cell S = 0.1275 nm^2
slip length a/6<112> = 0.2216 nm
gap: shuffle 0.2350 nm, glide 0.0783 nm
shuffle: bonds crossed per cell 1, per area 7.84 nm^-2
shuffle: separation energy 2.764 J/m^2
shuffle: tetrahedral slips on 12x12 mesh (i,j,opening): [(0, 0, 0)]
glide: bonds crossed per cell 3, per area 23.52 nm^-2
glide: separation energy 8.291 J/m^2
glide: tetrahedral slips on 12x12 mesh (i,j,opening): [(0, 0, 0), (4, 4, 0)]
shuffle hollow: cross distance 0.3230 nm = 1.3744 d
shuffle hollow closed to gap d/3: neighbours at d = 6
glide, wrong sense, unopened: distance 0.0783 nm
glide fault: new pairs per cell 2 at 0.3917 nm
second-neighbour distance 0.3838 nm
range of classical model 0.3769 nm
shuffle: non-lattice mesh minima of rigid-half surface (can be saddles): 0
glide: non-lattice mesh minima of rigid-half surface (can be saddles): 3
   slip (4/12,4/12): 0.000 J/m^2
   slip (8/12,2/12): 3.143 J/m^2
   slip (2/12,8/12): 3.143 J/m^2
Classical energies, layers relaxed along the normal:
glide a/6<112>, right sense: 0.0000 J/m^2
glide a/6<112>, wrong sense: 6.824 J/m^2
shuffle slip +1*(1/3,1/3): 1.118 J/m^2; border atoms free sideways: 1.118 J/m^2
shuffle slip -1*(1/3,1/3): 1.026 J/m^2; border atoms free sideways: 1.026 J/m^2
shift of shuffle +1 value, 6 to 8 double layers: 3.3e-12 J/m^2
glide path a/6<112>: highest sampled 3.140 J/m^2 at fraction 0.5; border atoms free to leave the slip: 0.435 J/m^2
shuffle path a/2<110>: highest sampled 0.884 J/m^2 at fraction 0.5; border atoms free to leave the slip: 0.843 J/m^2
hbar^2/(m d^2) = 1.3798 eV; E_p - E_s = 7.0 eV
hoppings ss, sp, pp sigma, pp pi = -1.932, 2.484, 4.415, -1.104 eV
smallest gap on mesh = 3.648 eV
largest relative change of moments 1 to 5 = 8.4e-17
ring traces: chair 83.96, boat 167.25 eV^6
change of sixth moment: bands 5996.481, rings 5996.481 eV^6
electronic glide-fault energy = 28.59 meV per cell = 35.92 mJ/m^2
shift, k mesh 8 to 12: -0.010 meV per cell
shift, fault spacing 6 to 9: 0.000 meV per cell
kT at 1000 K = 0.0862 eV; bond stiffness = 1048 eV/nm^2
thermal rms bond stretch = 0.0091 nm = 3.9 % of d
OK
```
